\section*{Orthogonality and Normalization of Conduction Envelopes with Energy-Dependent Mass}

\section{The question}

An electron in a narrow-gap quantum well, such as the wells of infrared intersubband devices, has an effective mass that grows with its energy. Its bound states can be found from a Schr\"odinger-like equation for the conduction envelope alone, with a mass $m(E,z)$. Two states of one well then obey equations with different masses. Do their envelopes remain orthogonal, and is $\int f^2\,dz=1$ the right normalization?

In general the answer to both is no. The equation is what remains of a two-component problem after the valence component has been eliminated, and that component carries the missing overlap and the missing probability. Orthogonality does hold in special cases, such as opposite parities in a symmetric well, or a flat-bottomed well with an infinitely high conduction step and a finite valence step (both at zero in-plane wave vector), but even there the norm needs the valence component.

\section{Eliminating the valence component}

Let $E_c(z)$ and $E_v(z)$ be the conduction and valence edges, and let one valence band couple to the conduction band through a constant velocity $v$. At zero in-plane wave vector, without free-electron and remote-band terms,
\begin{equation}
\begin{pmatrix}E_c & v\,p\\ v\,p & E_v\end{pmatrix}
\begin{pmatrix}f\\ g\end{pmatrix}=E\begin{pmatrix}f\\ g\end{pmatrix},
\qquad p=-i\hbar\frac{d}{dz}.
\label{H}
\end{equation}
Put $\gamma=\hbar v$ and $g=-ih$. Then $vpg=(-i\gamma)(-i)h'=-\gamma h'$ and $vpf=-i\gamma f'$, so \eqref{H} becomes the real pair
\begin{equation}
E_cf-\gamma h'=Ef,\qquad \gamma f'+E_vh=Eh .
\label{pair}
\end{equation}
We consider bound states with $E>E_v(z)$ everywhere. The second equation gives
\begin{equation}
h=\frac{\gamma f'}{E-E_v},
\label{h}
\end{equation}
and the first becomes
\begin{equation}
-(Wf')'+E_cf=Ef,\quad
W(E,z)=\frac{\gamma^2}{E-E_v}=\frac{\hbar^2}{2m},\quad
m(E,z)=\frac{E-E_v}{2v^2}.
\label{scalar}
\end{equation}
At a finite step of the edges, \eqref{pair} allows no infinite derivative, so $f$ and $h$ are continuous. Since $Wf'=\gamma h$, the flux $Wf'$ is continuous too.

Two solutions of \eqref{pair} at the same $E$ satisfy $(f_1h_2-h_1f_2)'=0$, as substitution of the derivatives shows. For bound states this constant is zero, so the solutions are proportional. Bound levels are therefore nondegenerate and $f,h$ can be chosen real.

\section{The overlap and the norm}

Write $\langle a|b\rangle=\int ab\,dz$ and $W_i=W(E_i,z)$. Multiply \eqref{scalar} for state $i$ by $f_j$, multiply that for $j$ by $f_i$, subtract and integrate:
\begin{equation}
(E_i-E_j)\langle f_i|f_j\rangle
=\int\left[-f_j(W_if_i')'+f_i(W_jf_j')'\right]dz
=\int(W_i-W_j)f_i'f_j'\,dz .
\label{cross}
\end{equation}
The last step is an integration by parts. Terms at infinity vanish because the states are bound, and terms at the interfaces cancel because $f$ and $Wf'$ are continuous.

If $W$ did not depend on energy, the right side would vanish and the envelopes would be orthogonal, even with a mass that varies in space. Here each $f_i$ is an eigenfunction of its own operator, and the usual proof fails. From \eqref{scalar},
\begin{equation}
W_i-W_j=\gamma^2\frac{(E_j-E_v)-(E_i-E_v)}{(E_i-E_v)(E_j-E_v)}
=-\frac{(E_i-E_j)\gamma^2}{(E_i-E_v)(E_j-E_v)} .
\end{equation}
Insert this in \eqref{cross}, divide by $E_i-E_j\neq0$, and recognize \eqref{h}:
\begin{equation}
\langle f_i|f_j\rangle=-\int\frac{\gamma f_i'}{E_i-E_v}\,\frac{\gamma f_j'}{E_j-E_v}\,dz
=-\langle h_i|h_j\rangle .
\label{orth}
\end{equation}
Thus $\langle f_i|f_j\rangle+\langle h_i|h_j\rangle=0$: the two-component states are orthogonal, as eigenstates of the Hermitian operator \eqref{H} must be.

The probability conserved by \eqref{H} is $\int(|f|^2+|g|^2)dz$, and the correct normalization is
\begin{equation}
\int\left[f^2+\frac{\gamma^2f'^2}{(E-E_v)^2}\right]dz=1 .
\label{norm}
\end{equation}
With $c_i=\langle f_i|f_i\rangle$ and $w_i=\langle h_i|h_i\rangle$ this reads $c_i+w_i=1$. The Cauchy--Schwarz inequality applied to \eqref{orth} gives $|\langle f_i|f_j\rangle|\le\sqrt{w_iw_j}$, so small valence shares imply small overlaps.

The share $c_i$ has an operational meaning. Raise the conduction edge everywhere by $\delta$, leaving the valence edge fixed. The Hamiltonian gains $\delta P_c$, where $P_c$ projects on the conduction component. In the derivative of $E_i=\langle\psi_i|H|\psi_i\rangle$, the terms from $d\psi_i$ add up to $E_i\,d\langle\psi_i|\psi_i\rangle/d\delta=0$, leaving
\begin{equation}
\frac{dE_i}{d\delta}=\langle\psi_i|P_c|\psi_i\rangle=c_i .
\label{FH}
\end{equation}
Setting $\int f^2dz=1$ would wrongly predict a unit response for every level.

The overlap also has a dynamical meaning. In the state $(\psi_i+\psi_j)/\sqrt2$ the probability of finding the electron in the conduction component is
\begin{equation}
P_c(t)=\frac{c_i+c_j}{2}+\langle f_i|f_j\rangle\cos\frac{(E_i-E_j)t}{\hbar}.
\label{beat}
\end{equation}
By \eqref{orth} the valence probability oscillates with opposite sign, and the total stays at one. Orthogonalizing the $f_i$ among themselves would be no cure, since it mixes envelopes of different energies and the mixtures are not stationary.

\section{The finite square well}

Relation \eqref{orth} does not say whether the overlap differs from zero. Consider a symmetric well $|z|<a$ with $E_c=0$, $E_v=-E_g$, and barriers with $E_c=V_c>0$, $E_v=-G$, where $G=E_g+V_v$ and $V_v\ge0$. For $0<E<V_c$, equation \eqref{scalar} gives oscillation with wave number $k$ in the well and decay at rate $\kappa$ in the barrier:
\begin{equation}
k^2=\frac{E(E+E_g)}{\gamma^2},\qquad
\kappa^2=\frac{(V_c-E)(E+G)}{\gamma^2}.
\label{k}
\end{equation}
Let $u=f(a)$, with the sign chosen so that $u>0$. Just outside the interface $f'=-\kappa u$. Continuity of $Wf'$ fixes the slope just inside:
\begin{equation}
f'(a^-)=-r\kappa u,\qquad r=\frac{E+E_g}{E+G}=1-\frac{V_v}{E+G}.
\label{slope}
\end{equation}
For $f\propto\cos kz$ this is $k\tan ka=r\kappa$; for $f\propto\sin kz$ it is $-k\cot ka=r\kappa$. These conditions determine the levels.

States of opposite parity have $\langle f_i|f_j\rangle=0$ by symmetry. For equal parity, use $f''=-k^2f$ in the well:
\begin{equation}
(k_i^2-k_j^2)\int_{-a}^{a}f_if_j\,dz=\left[f_if_j'-f_jf_i'\right]_{-a}^{a}
=2u_iu_j(r_i\kappa_i-r_j\kappa_j).
\end{equation}
The bracketed function is odd, which gives the factor 2. The two barriers add $2u_iu_j/(\kappa_i+\kappa_j)$. Over a common denominator,
\begin{equation}
\langle f_i|f_j\rangle=\frac{2u_iu_j\,N}{(k_i^2-k_j^2)(\kappa_i+\kappa_j)},\quad
N=(r_i\kappa_i-r_j\kappa_j)(\kappa_i+\kappa_j)+k_i^2-k_j^2 .
\label{N}
\end{equation}
Expanding the product,
\begin{equation}
N=(r_i\kappa_i^2+k_i^2)-(r_j\kappa_j^2+k_j^2)+\kappa_i\kappa_j(r_i-r_j).
\end{equation}
Each piece simplifies by \eqref{k} and \eqref{slope}. First,
\begin{equation}
r\kappa^2+k^2=\frac{(V_c-E)(E+E_g)+E(E+E_g)}{\gamma^2}=\frac{V_c(E+E_g)}{\gamma^2}.
\end{equation}
Second, with $q=\sqrt{(V_c-E)/(E+G)}$ we have $\kappa=q(E+G)/\gamma$, so
\begin{equation}
\kappa_i\kappa_j(r_i-r_j)=\kappa_i\kappa_j\frac{V_v(E_i-E_j)}{(E_i+G)(E_j+G)}
=\frac{V_vq_iq_j(E_i-E_j)}{\gamma^2}.
\end{equation}
Therefore $N=(E_i-E_j)(V_c+V_vq_iq_j)/\gamma^2$. Also $k_i^2-k_j^2=(E_i-E_j)(E_i+E_j+E_g)/\gamma^2$, and \eqref{N} becomes
\begin{equation}
\langle f_i|f_j\rangle=
\frac{2u_iu_j\,(V_c+V_vq_iq_j)}{(E_i+E_j+E_g)(\kappa_i+\kappa_j)}>0 .
\label{S}
\end{equation}
Every factor is positive: in this well, two different bound states of equal parity are never orthogonal in their conduction envelopes. If $V_v<0$ but $E+G>0$, the formula still holds, but its sign is no longer guaranteed.

The edge value follows from \eqref{norm}. In the well, $\gamma^2k^2/(E+E_g)^2=E/(E+E_g)$ is the ratio of the squared amplitudes of $h$ and $f$; in the barriers, $h^2=q^2f^2$. With $\sigma=1$, $T=\cos ka$ for even states and $\sigma=-1$, $T=\sin ka$ for odd ones,
\begin{equation}
\frac1{u^2}=\frac1{T^2}\left[a+s+\frac{E}{E+E_g}(a-s)\right]
+\frac{1+q^2}{\kappa},\qquad s=\frac{\sigma\sin2ka}{2k}.
\label{u}
\end{equation}

\subsection{Two limits}

For walls that are hard in the conduction band alone, let $V_c\to\infty$ at fixed $V_v$. Then $\kappa$ and $q$ grow as $V_c^{1/2}$. The slope inside stays finite, so \eqref{slope} forces $u\propto V_c^{-1/2}$. In \eqref{S}, $u_iu_j\propto V_c^{-1}$, the bracket grows as $V_c$, and $\kappa_i+\kappa_j$ as $V_c^{1/2}$; the overlap falls as $V_c^{-1/2}$. The envelopes become sines and cosines that vanish at the walls and are orthogonal whatever mass each carries. This needs the flat bottom: in the 9 nm well treated below, with 40 kV/cm across it, $\langle f_1|f_2\rangle$ stays near 0.0036 as $V_c\to\infty$. Normalization still needs $h$: now $s\to0$ and the barrier weight vanishes, so
\begin{equation}
w\to\frac{E/(E+E_g)}{1+E/(E+E_g)}=\frac{E}{2E+E_g}.
\label{bulk}
\end{equation}

The fixed valence step matters here. If instead $V_v=V_c\to\infty$, then $q\to1$ and $\kappa$ grows as $V_c/\gamma$, while $u$ stays finite. The overlap \eqref{S} of equal-parity states then tends to $2\gamma u_iu_j/(E_i+E_j+E_g)$, which is not zero.

For a wide gap, let $E_g\to\infty$ with $\gamma^2/E_g$, $V_c$ and $V_v$ fixed. The band-edge mass stays constant, $q\to0$, and \eqref{S} falls as $1/E_g$. Both orthogonality and the ordinary norm return.

\section{Dipoles and the choice of origin}

In the envelope model $z$ multiplies both components, so the dipole is $z_{ij}=\int z(f_if_j+h_ih_j)dz$. By \eqref{pair}, the commutator $[H,z]$ takes $(f,h)$ to $(-\gamma h,\gamma f)$. Its matrix element gives
\begin{equation}
(E_i-E_j)z_{ij}=\gamma\int(h_if_j-f_ih_j)\,dz .
\label{dip}
\end{equation}
A shift of origin by $Z$ changes $z_{ij}$ by $Z(\langle f_i|f_j\rangle+\langle h_i|h_j\rangle)=0$. A dipole built from separately normalized conduction envelopes changes instead by $Z\langle f_i|f_j\rangle/\sqrt{c_ic_j}$. This matters once a field breaks the parity that otherwise protects dipole-coupled pairs.

\section{A 9 nm well}

Take $E_g=0.74$ eV, $V_c=0.52$ eV, $V_v=0.20$ eV, a well-edge mass $0.043\,m_0$ and $a=4.5$ nm. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$,
\begin{equation}
\gamma=\sqrt{0.74\times0.0381/0.043}\ \text{eV\,nm}=0.810\ \text{eV\,nm}.
\end{equation}
There are three bound levels:
\begin{center}
\begin{tabular}{cccccc}
level & $E$ (meV) & $m/m_0$ in well & $\kappa$ (nm$^{-1}$) & $u$ (nm$^{-1/2}$) & $w$\\
1 & 57.9 & 0.0464 & 0.839 & 0.1471 & 0.049\\
2 & 201.7 & 0.0547 & 0.744 & 0.2503 & 0.134\\
3 & 383.1 & 0.0653 & 0.526 & 0.3099 & 0.189
\end{tabular}
\end{center}
For levels 1 and 3, $q_1=\sqrt{0.4621/0.9979}=0.6805$ and $q_3=\sqrt{0.1369/1.3231}=0.322$. Equation \eqref{S} gives
\begin{equation}
\langle f_1|f_3\rangle=
\frac{2(0.1471)(0.3099)\,[0.52+0.20(0.6805)(0.322)]}{(0.0579+0.3831+0.74)(0.839+0.526)}
=0.0319 .
\end{equation}
Diagonalizing the full Hamiltonian \eqref{pair} on a grid, without elimination, gives 0.031898 against 0.031897 from \eqref{S}. The valence overlap is $-0.0319$. If each $f$ is normalized alone, the overlap rises to 0.0363. In an equal superposition of these levels, \eqref{beat} gives a conduction probability of $0.881\pm0.032$, oscillating at their difference frequency. The odd pair 2, 4 of a 14 nm well with the same other parameters has overlap 0.0278.

The numerical derivative \eqref{FH} is 0.951, 0.866 and 0.811 for the three levels, equal to $1-w$. The bulk estimate \eqref{bulk} would give $w=0.068$, 0.176 and 0.254, all too large. One reason lies in \eqref{u}: a bound state has $f(a)f'(a^-)<0$, hence $s>0$, and the well holds less of $h$ relative to $f$ than a complete standing wave would. The barriers have local valence share $q^2/(1+q^2)$, which is 0.32 for level 1 but 0.09 for level 3.

Normalizing $f$ alone changes the dipoles as well. For levels 1 and 2 it gives 2.17 nm instead of 2.11 nm, and for 2 and 3 it gives 2.45 nm instead of 2.30 nm. Relative to the two-component result, the squared dipoles are too large by 6\% and 14\%.

Now apply 40 kV/cm inside the well, tilting both edges by 36 meV across it, with constant potential beyond. The levels move by less than 0.5 meV, but $\langle f_1|f_2\rangle$ becomes 0.0036. The conduction-only dipole is 2.16 nm with the origin at the well centre and 2.36 nm with the origin moved by 50 nm towards the side of lower potential energy. The full dipole is 2.10 nm in both cases.

\section{Further bands and real wells}

Suppose several valence components $h_n$ have edges $E_n$ and couplings $\gamma_n$, and the conduction band has its own kinetic term with constant $w_0$. Elimination of each $h_n=\gamma_nf'/(E-E_n)$ gives
\begin{equation}
W=w_0+\sum_n\frac{\gamma_n^2}{E-E_n},\qquad
\langle f_i|f_j\rangle=-\sum_n\langle h_{n,i}|h_{n,j}\rangle .
\end{equation}
The second relation follows as before from \eqref{cross}, because $w_0$ cancels from $W_i-W_j$; it carries no hidden component and adds nothing to the norm.

The example's parameters are rough values for InGaAs wells between InAlAs barriers, used in quantum cascade lasers and infrared detectors. The model's barrier mass, $0.085\,m_0$, is somewhat above a rough value of $0.075\,m_0$ for InAlAs. Real wells also have a split-off band, taken here 0.33 eV below the valence edge, and a free-electron term $w_0=\hbar^2/2m_0$. Including both, with the well-edge mass held fixed, raises the levels by 0.7, 4.5 and 11.6 meV and lowers $\langle f_1|f_3\rangle$ to 0.030. This leaves out remote bands. It implies a Kane energy $E_P=\sum_n\gamma_n^2/(\hbar^2/2m_0)$ of 18.4 eV, below the roughly 22 to 25 eV usually tabulated for InGaAs. With those values and the same well-edge mass, the net $w_0$ is negative, $-3.4$ to $-7.4$ times $\hbar^2/2m_0$; taken equal in well and barrier, it lowers level 3 by 10 to 28 meV and raises the overlap to 0.033--0.035. The sign of this correction therefore depends on $E_P$. Cooling widens the gap; a rise of 0.07 eV, with $\gamma$, $V_c$ and $V_v$ held fixed, lowers level 3 by 12.9 meV and the overlap to 0.028. Fixed $\gamma$ raises the edge mass to $0.047\,m_0$; with the mass held at $0.043\,m_0$ instead, level 3 rises by 6.8 meV and the overlap is 0.031. The non-orthogonality survives all these changes, with an overlap between 0.028 and 0.035.

Three other effects can be estimated:
\begin{itemize}
\item In-plane motion with energy $\varepsilon$ adds a valence weight of order $\gamma^2k_\parallel^2/(E_g+E_1)^2\approx\varepsilon/(E_g+E_1)$, about 0.03 for $\varepsilon=k_BT$ at 300 K. This is comparable with the share $w_1=0.049$ at zero in-plane wave vector.
\item A sheet density $n=10^{11}$ cm$^{-2}$, spread uniformly over the well with symmetric donors outside and relative permittivity $\epsilon=14$, bends the edges by $\pi e^2na/\epsilon=1.5$ meV (Gaussian units). The parabolic Fermi energy $\pi\hbar^2n/m$ is 5.6 meV.
\item For interband tunnelling in a uniform field of force $F$, the decay rate in the gap is $\sqrt{(E_g/2)^2-F^2z^2}/\gamma$. Twice its integral between the zeros is $\pi(E_g/2)^2/(\gamma F)=133$ at 40 kV/cm, so the probability, of order $e^{-133}$, is negligible.
\end{itemize}
Strain, alloy disorder, interface grading and satellite valleys are not sized. In a working device the field also extends through the barriers, where bound levels become resonances; \eqref{orth} then needs boundary terms, because the envelopes no longer vanish at infinity. The numerical output lists the levels, overlaps and dipoles in full.

\section*{Table of computed values}
\begin{verbatim}
well width 9.0 nm, half width 4.50 nm
gap 0.74 eV, steps Vc 0.52 eV, Vv 0.20 eV
edge mass: well 0.043 m0, barrier 0.0848 m0
hbar^2/(2 m0) = 0.038100 eV nm^2
gamma = 0.80974 eV nm, velocity = 1.2302e+08 cm/s
level 1: E 57.86 meV, mass in well 0.04636 m0
  k 0.26534 /nm, kappa 0.83865 /nm
  f(a) 0.14708 nm^-1/2, grid E 57.86 meV
  valence share 0.04915, bulk estimate 0.06761
  dE/d(conduction shift) 0.95085
level 2: E 201.69 meV, mass in well 0.05472 m0
  k 0.53821 /nm, kappa 0.74449 /nm
  f(a) 0.25031 nm^-1/2, grid E 201.69 meV
  valence share 0.13402, bulk estimate 0.17640
  dE/d(conduction shift) 0.86598
level 3: E 383.06 meV, mass in well 0.06526 m0
  k 0.81002 /nm, kappa 0.52566 /nm
  f(a) 0.30989 nm^-1/2, grid E 383.06 meV
  valence share 0.18875, bulk estimate 0.25434
  dE/d(conduction shift) 0.81125
<f1|f3> closed form 0.031897
<f1|f3> grid Hamiltonian 0.031898
<h1|h3> -0.031897
|<f1|f3>+<h1|h3>| below 1e-10: True
<f1|f3>, f alone normalized 0.036318
14 nm well: <f2|f4> 0.027838
constant-mass control: largest overlap below 1e-10: True
hard wall: overlap ratio for Vc x 100: 9.993
|z12| full 2.1053 nm, f alone 2.1666 nm, (ratio)^2 1.0591
|z23| full 2.2960 nm, f alone 2.4477 nm, (ratio)^2 1.1366
field 40 kV/cm, drop across well 36.0 meV
  level shifts -0.46, 0.06, -0.07 meV
  <f1|f2> 0.003594, <h1|h2> -0.003594
  z12 f alone 2.1602 nm; origin moved 50 nm: 2.3583 nm
  z12 full 2.0996 nm for any origin
  interband tunnelling exponent 132.8
neglected: split-off 0.33 eV, cold gap rise 0.07 eV
  split-off: shifts 0.44, 2.74, 6.77 meV
    <f1|f3> 0.030629, valence share of level 3 0.17907
  free term: shifts 0.28, 1.85, 5.10 meV
    <f1|f3> 0.031122, valence share of level 3 0.17862
  both: shifts 0.70, 4.49, 11.59 meV
    <f1|f3> 0.029848, valence share of level 3 0.16950
  cold gap: shifts -3.25, -9.00, -12.87 meV
    <f1|f3> 0.028302, valence share of level 3 0.17910
kT at 300 K 25.85 meV, kT/(gap+E1) 0.0324
sheet density 1e+11 cm^-2, relative permittivity 14
  band bending 1.45 meV, Fermi energy 5.57 meV
\end{verbatim}
